\section*{Core-level line asymmetry from electron–hole pairs in metals and Dirac systems, part 1}

(Sections cited here and not found follow in the second part.)

\section{Definitions and conventions}

Hartree atomic units are used ($\hbar=m_e=e=1$, energies in Ha), the temperature is zero, and one-electron energies $\varepsilon$ are measured from the Fermi level. The valence electrons are independent fermions with Hamiltonian $H_0$ and a Slater-determinant ground state $|0\rangle$ of energy $E_0$. Removing a core electron changes their Hamiltonian to $H=H_0+\hat V$, with eigenstates $|n\rangle$ and energies $E_n$. The hole potential is static and attractive. Except where a Coulomb tail is treated explicitly it is local:
\begin{equation}
\hat V=V\sum_m d_m^\dagger d_m ,\qquad V<0,\qquad d_m=\sum_k \phi_{mk}\,c_k ,
\end{equation}
where $m$ labels the valence spin-orbitals of the ionized atom and $c_k$ removes an electron from the eigenstate $k$ of $H_0$. The orbitals fall into channels $c$ of degeneracy $g_c$. Site symmetry is assumed to make the local density of states diagonal in $m$, with $\rho_c(\varepsilon)=\sum_k|\phi_{mk}|^2\delta(\varepsilon-\varepsilon_k)$ per orbital. $E$ is the binding energy measured from the threshold at which the valence electrons end in the ground state of $H$; larger $E$ means lower kinetic energy. The core hole decays with Lorentzian half-width $\gamma$. The pair-excitation spectrum is
\begin{equation}
\beta(\omega)=\sum_{h,p}|V_{ph}|^2\,\delta(\omega-\varepsilon_p+\varepsilon_h),
\label{eq:betadef}
\end{equation}
where $h$ runs over occupied states, $p$ over empty states, and $V_{ph}$ is the one-electron matrix element of $\hat V$.

\section{From the core hole to the pair spectrum}

\noindent\textit{Q.} My Pt $4f$ lines have a shoulder toward high binding energy and my Au $4f$ lines fit a Voigt profile almost perfectly. What in the theory produces any skew at all?

\medskip\noindent\textit{A.} The sudden change of potential. If the photoelectron leaves fast, the valence electrons are still in $|0\rangle$ when $H$ takes over, and the final state $|n\rangle$ is reached with probability $|\langle n|0\rangle|^2$. Energy left in the valence system is missing from the photoelectron. These probabilities are collected in
\begin{equation}
G(t)=\langle 0|e^{iH_0t}e^{-iHt}|0\rangle=\sum_n|\langle n|0\rangle|^2e^{-i(E_n-E_0)t},
\end{equation}
where the second form follows from $\langle0|e^{iH_0t}=e^{iE_0t}\langle0|$ and inserting the eigenstates of $H$.

The operator $e^{iH_0t}e^{-iHt}$ is the interaction-picture propagator. With $\hat V(t)=e^{iH_0t}\hat Ve^{-iH_0t}$ its expansion gives $G=1+x_1+x_2+\dots$,
\begin{align}
x_1&=-i\langle\hat V\rangle t,\\
x_2&=-\int_0^t\!dt_1\!\int_0^{t_1}\!dt_2\,\langle\hat V(t_1)\hat V(t_2)\rangle .
\end{align}
Insert eigenstates of $H_0$ between the two operators in $x_2$. A one-body operator connects $|0\rangle$ only to itself and to states with one hole $h$ and one particle $p$, of excitation energy $\omega=\varepsilon_p-\varepsilon_h>0$. So $\langle\hat V(t_1)\hat V(t_2)\rangle=\langle\hat V\rangle^2+\int d\omega\,\beta(\omega)e^{-i\omega(t_1-t_2)}$. The first term contributes $-\langle\hat V\rangle^2t^2/2=x_1^2/2$ to $x_2$. In $\ln G=x_1+x_2-x_1^2/2+\dots$ it cancels, which is why the logarithm and not $G$ is expanded: $\ln G$ grows at most linearly in $t$. The remaining time integral is
\begin{equation}
\int_0^t\!dt_1\!\int_0^{t_1}\!d\tau\,e^{-i\omega\tau}
=\int_0^t\!dt_1\frac{1-e^{-i\omega t_1}}{i\omega}
=-\frac{it}{\omega}+\frac{1-e^{-i\omega t}}{\omega^2}.
\end{equation}
With the overall minus sign of $x_2$,
\begin{equation}
\ln G(t)=-i\langle\hat V\rangle t+\int_0^\infty\!d\omega\,\beta(\omega)\,\frac{e^{-i\omega t}-1+i\omega t}{\omega^2}+O(V^3).
\label{eq:cum}
\end{equation}
The terms linear in $t$ combine to $-iE_{\rm th}t$ with $E_{\rm th}=\langle\hat V\rangle-\int\beta/\omega\,d\omega$. This is the ground-state energy shift to second order, and $\int\beta/\omega\,d\omega$ is the relaxation shift. Measuring $E$ from the threshold removes these terms and leaves $e^{C(t)}$ with
\begin{equation}
C(t)=\int_0^\infty\!d\omega\,\frac{\beta(\omega)}{\omega^2}\left(e^{-i\omega t}-1\right).
\end{equation}
The lifetime multiplies this by $e^{-\gamma|t|}$. Since $C(-t)=C(t)^*$, the negative-time half of the Fourier integral is the conjugate of the positive half, and
\begin{equation}
A(E)=\frac1\pi\,\mathrm{Re}\int_0^\infty\!dt\,e^{iEt-\gamma t+C(t)} .
\label{eq:A}
\end{equation}
Because $C(0)=0$, the area of $A$ is one.

Expanding the exponential shows the meaning:
\begin{equation}
e^{C(t)}=Z\sum_{n=0}^\infty\frac1{n!}\left[\int d\omega\,\frac{\beta}{\omega^2}e^{-i\omega t}\right]^n,\qquad
Z=\exp\left[-\int_0^\infty\!d\omega\,\frac{\beta}{\omega^2}\right].
\end{equation}
This is a Poisson distribution of independent pairs. The mean number of pairs per unit energy is $\beta/\omega^2$, and $Z$ is the probability of making none. Every pair costs positive energy, so for $\gamma=0$ all weight lies at $E\ge0$. The tail is one-sided for that reason.

For the local potential $V_{ph}=V\sum_m\phi_{mp}^*\phi_{mh}$. In $|V_{ph}|^2$ the terms with $m\ne m'$ contain the off-diagonal local density of states and vanish by the symmetry assumption. Writing the sums over $h$ and $p$ as energy integrals and using the delta function,
\begin{equation}
\beta(\omega)=V^2\sum_c g_c\int_{-\omega}^0\!d\varepsilon\,\rho_c(\varepsilon)\rho_c(\varepsilon+\omega).
\label{eq:beta}
\end{equation}
The limits state that the hole is below the Fermi level and the electron, at $\varepsilon+\omega$, above it. Hole and electron belong to the same channel.

\section{The power law and the Doniach--\v{S}unji\'c shape}

\noindent\textit{Q.} Where does the power law come from, and how does it connect to the function in my fitting program?

\medskip\noindent\textit{A.} If each $\rho_c$ is finite and continuous at the Fermi level, the integral in Eq.~(\ref{eq:beta}) tends to $\rho_c(0)^2\omega$, so
\begin{equation}
\beta\to\alpha\omega,\qquad \alpha=\sum_c g_c\,[V\rho_c(0)]^2 .
\label{eq:born}
\end{equation}
The pair density is $\alpha/\omega$. Its integral diverges logarithmically at small $\omega$, so $Z=0$: infinitely many pairs of vanishing energy are made and no sharp line survives. The case $\beta=\alpha\omega e^{-\omega/\omega_0}$ is solvable. Differentiating $C$,
\begin{equation}
\frac{dC}{dt}=-i\alpha\int_0^\infty\!d\omega\,e^{-\omega(1/\omega_0+it)}=-\frac{i\alpha\omega_0}{1+i\omega_0t},
\end{equation}
and with $C(0)=0$ this integrates to $e^{C}=(1+i\omega_0t)^{-\alpha}$. The definition of the gamma function gives $\int_0^\infty E^{\alpha-1}e^{-E(1/\omega_0+it)}dE=\Gamma(\alpha)\,\omega_0^\alpha(1+i\omega_0t)^{-\alpha}$, so the unbroadened line is
\begin{equation}
A_0(E)=\frac{E^{\alpha-1}e^{-E/\omega_0}}{\Gamma(\alpha)\,\omega_0^\alpha},\qquad E>0 .
\end{equation}
The exponent is general. Any $\beta=\alpha\omega+O(\omega^2)$ at small $\omega$ is this model plus a remainder whose $1/\omega^2$-weighted integral converges, and such a remainder tends to a constant in $C(t)$ at long times. It changes the prefactor of the edge and leaves the power alone.

With lifetime, times up to $1/\gamma$ matter. If $\omega_0\gg\gamma$ and $\omega_0\gg|E|$, replace $1+i\omega_0t$ by $i\omega_0t$. Using $i^{-\alpha}=e^{-i\pi\alpha/2}$ and $\int_0^\infty t^{-\alpha}e^{-zt}dt=\Gamma(1-\alpha)z^{\alpha-1}$ with $z=\gamma-iE=re^{-i\theta}$, $r=\sqrt{E^2+\gamma^2}$, $\theta=\arctan(E/\gamma)$, Eq.~(\ref{eq:A}) becomes
\begin{equation}
A(E)=\frac{\Gamma(1-\alpha)\cos\left[\pi\alpha/2-(1-\alpha)\theta\right]}{\pi\,\omega_0^\alpha\,(E^2+\gamma^2)^{(1-\alpha)/2}} .
\label{eq:DS}
\end{equation}
This is the Doniach--\v{S}unji\'c line. For $\alpha=0$ it is $\cos\theta/(\pi r)=\gamma/(\pi r^2)$, the Lorentzian. For $E\gg\gamma$, $\theta\to\pi/2$, the cosine tends to $\sin\pi\alpha$, and $\Gamma(1-\alpha)\sin(\pi\alpha)/\pi=1/\Gamma(\alpha)$ returns the power law. For $E\ll-\gamma$ the argument tends to $\pi/2$ and the cosine vanishes, so that side falls faster. With $r=\gamma/\cos\theta$ the line is proportional to $\cos[\pi\alpha/2-(1-\alpha)\theta]\cos^{1-\alpha}\theta$. Setting the logarithmic derivative to zero gives $\tan[\pi\alpha/2-(1-\alpha)\theta]=\tan\theta$, so the maximum lies above the threshold, at
\begin{equation}
E_{\rm peak}=\gamma\tan\frac{\pi\alpha}{2(2-\alpha)} .
\label{eq:peak}
\end{equation}
Two cautions apply to fitting. The area of Eq.~(\ref{eq:DS}) diverges as $E^\alpha$, so peak areas depend on the window. And the formula holds only where $\beta/\omega$ is constant. Pairs with $\omega\ll\gamma$ move the peak but leave its shape Lorentzian, and pairs far above $\gamma$ form a distant background, so the visible skew measures $\beta/\omega$ from about $\gamma/2$ to several $\gamma$, while the shift of the maximum comes mostly from pairs below $\gamma$.

\section{The exponent beyond second order}

\noindent\textit{Q.} A core hole is a whole unit of charge. Why should I believe second order?

\medskip\noindent\textit{A.} For the exponent one does not need it. Take one orbital of one channel. The one-electron Hamiltonian is $\varepsilon_j\delta_{jk}+V\phi_j\phi_k$ with real $\phi_j$. An eigenvector obeys $(E-\varepsilon_j)a_j=V\phi_j\sum_k\phi_ka_k$. Dividing by $E-\varepsilon_j$, multiplying by $\phi_j$ and summing gives
\begin{equation}
\frac1V=\sum_j\frac{\phi_j^2}{E-\varepsilon_j},\qquad a_j\propto\frac{\phi_j}{E-\varepsilon_j}.
\end{equation}
Near the Fermi level let the spacing be $\Delta$, so $\phi_j^2=\rho\Delta$, and write a shifted level as $E_k=\varepsilon_k-s\Delta$. Then $E_k-\varepsilon_j=-(j-k+s)\Delta$. The nearby levels give $-\rho\sum_m(m+s)^{-1}=-\pi\rho\cot\pi s$, where the sum is taken symmetrically. The variation of $\rho$ and the band edges give the principal-value integral $\mathrm{Re}\,G_{\rm loc}(\varepsilon)=\mathrm P\!\int\rho(x)/(\varepsilon-x)\,dx$. Hence $1/V=\mathrm{Re}\,G_{\rm loc}-\pi\rho\cot\pi s$, and with the phase shift $\delta=\pi s$,
\begin{equation}
\tan\delta=-\frac{\pi V\rho}{1-V\,\mathrm{Re}\,G_{\rm loc}} .
\label{eq:delta}
\end{equation}
For weak attraction $\delta/\pi=|V|\rho>0$. Every level has moved down by the fraction $\delta/\pi$ of a spacing, so the number of levels below the fixed Fermi energy has grown by $\delta/\pi$. That is the charge displaced in this orbital's channel.

Now the overlap $S$ of the old and new ground states. Idealize to an infinite uniform ladder with constant $s$, of which $N$ consecutive levels are filled. Differentiating the cotangent sum gives $\sum_m(m+s)^{-2}=\pi^2/\sin^2\pi s$, which normalizes the eigenvectors: $|a_j^{(k)}|=\sin(\pi s)/(\pi|j-k+s|)$. The overlap of two Slater determinants is the determinant of the orbital overlaps, here $(\sin\pi s/\pi)^N\det[1/(x_j-y_k)]$ up to sign, with $x_j=j$, $y_k=k-s$. Cauchy's formula evaluates it:
\begin{equation}
\left|\det\frac1{x_j-y_k}\right|=\frac{\prod_{j<k}|x_j-x_k||y_j-y_k|}{\prod_{j,k}|x_j-y_k|}.
\end{equation}
The reason is that the determinant times the denominator is a polynomial of degree $N-1$ in each variable that vanishes when two $x$ or two $y$ coincide; it is thus a constant times the numerator, and setting $y_j=x_j$, where only the diagonal term survives, fixes the modulus of the constant to one. There are $N-l$ pairs with $k-j=l$. They give $l^2$ each above and $(l+s)(l-s)$ each below, and the diagonal gives $s^N$ below. With the product formula $\sin\pi s/(\pi s)=\prod_{l\ge1}(1-s^2/l^2)$,
\begin{align}
|S|&=\left(\frac{\sin\pi s}{\pi s}\right)^{N}\prod_{l=1}^{N-1}\left(1-\frac{s^2}{l^2}\right)^{-(N-l)}\nonumber\\
&=\prod_{l=1}^{N-1}\left(1-\frac{s^2}{l^2}\right)^{l}\;\prod_{l\ge N}\left(1-\frac{s^2}{l^2}\right)^{N}.
\end{align}
The logarithm of the first product is $-s^2\sum_{l<N}1/l$ plus a convergent series, and that of the second tends to $-Ns^2\sum_{l\ge N}l^{-2}\to-s^2$. So $\ln|S|^2=-2s^2\ln N+\text{const}$. The filled block of the ladder has two edges with empty levels beyond them. Reflecting the ladder exchanges the edges and sends $s\to-s$, which leaves $s^2$ unchanged, so each edge supplies half. A real band has empty levels only above, and $|S|^2\propto N^{-(\delta/\pi)^2}$. This is Anderson's orthogonality theorem. The halving is a symmetry argument, and the numerical check below confirms it on a finite band.

In a finite system $|G(t)|\sim(\omega_0t)^{-\alpha}$ stops falling at $t\sim1/\Delta$, where the no-pair weight $|S|^2$ is resolved. There $\omega_0t\sim N$, so the two exponents are equal. Orbitals are independent and their overlaps multiply:
\begin{equation}
\alpha=\sum_cg_c\left(\frac{\delta_c}{\pi}\right)^2 .
\label{eq:alphaexact}
\end{equation}
For a symmetric half-filled flat band, $\mathrm{Re}\,G_{\rm loc}(0)=0$. With $V\rho=-0.2$, $\delta/\pi=\arctan(0.2\pi)/\pi=0.1786$ and $\alpha=0.0319$ per orbital, against $0.0400$ in second order. Equation~(\ref{eq:born}) becomes exact if $V$ is read as an effective vertex defined by $\delta_c/\pi=|V|\rho_c(0)$. I use that reading in the metal models, with two assumptions: the same $V$ for all channels, and the same $V$ at all pair energies.

\section{Why the density of states squared is not the answer}

\noindent\textit{Q.} Then it is simple. Platinum has $d$ states at the Fermi level, gold does not, and $\alpha\propto\rho^2$.

\medskip\noindent\textit{A.} That holds only at fixed $V$, and $V$ is not fixed. A metal screens the hole completely, so the displaced charges of all channels, on the atom and around it, add to one: the Friedel sum rule $\sum g\,\delta/\pi=1$. A large density of states screens better and lowers $|V|$. Let $q$ be the charge displaced in the on-site channels,
\begin{equation}
q=|V|N_0,\qquad N_0=\sum_cg_c\rho_c(0).
\end{equation}
Eliminating $V$ from Eq.~(\ref{eq:born}),
\begin{equation}
\alpha=\frac{q^2}{N_{\rm eff}},\qquad N_{\rm eff}=\frac{N_0^2}{\sum_cg_c\rho_c(0)^2}.
\label{eq:neff}
\end{equation}
$N_{\rm eff}$ does not change when all $\rho_c$ are scaled together. It counts the orbitals that share the Fermi-level density: it equals $g$ if one channel holds everything, and the Cauchy--Schwarz inequality $(\sum g\rho)^2\le\sum g\sum g\rho^2$ bounds it by $\sum g=18$ for $s$, $p$ and $d$. Squares penalize concentration, so a charge spread over many orbitals gives a small $\alpha$.

The size of the density of states enters through $q$. A simple closure treats the atom and its surroundings as a capacitor: the potential is set by the charge left uncompensated on the atom, $|V|=U(1-q)$. Substituting $q=|V|N_0$ gives $|V|(1+UN_0)=U$, so
\begin{equation}
|V|=\frac{U}{1+UN_0},\qquad q=\frac{UN_0}{1+UN_0}.
\end{equation}
For $UN_0\ll1$, $|V|\to U$ and $\alpha=U^2\sum g\rho^2$, your rule. For $UN_0\gg1$, $q\to1$ and $\alpha\to1/N_{\rm eff}$, independent of the size of the density of states. The remaining charge $1-q$ sits in channels on neighbouring atoms. Spread evenly over $N_{\rm far}$ of them it adds $N_{\rm far}[(1-q)/N_{\rm far}]^2=(1-q)^2/N_{\rm far}$, which is the least it can add. The closure is a model: it identifies the charge displaced in a channel of on-site symmetry, part of which lies on other atoms, with charge on the atom.

The line shape now follows from the pair spectrum $\beta$, the threshold exponent from the phase shifts, and a model of screening shows why $\alpha$ does not simply follow the squared density of states. What remains is to put in numbers for Pt-like and Au-like metals, to treat the Dirac point and the conditions under which its result fails, and to report the numerical check.

Numbers in the example were calculated in double precision.
